# Surface Green function of silicon (111) with and without hydrogen by decimation: a numerical check

```python
# Result under test: the surface Green function of semi-infinite Si(111) in the
# nearest-neighbour sp3s* model of Vogl follows from a doubling recursion, and
# hydrogen (level E_H, coupling V to ONE orbital d of the top atom) leaves
#     p - 1 + [f(lo) < 0] + [f(hi) > 0],   f(E) = E - E_H - V^2 g_d(E),
# states in a gap window (lo, hi) that held p dangling-bond poles of g_d = <d|G|d>.
# Symbols: z axis = outward normal; k = surface wave vector (1/angstrom);
# H00 = one bilayer (atom A on top, atom B below), T = coupling to next bilayer;
# eta = broadening (eV). Energies in eV, lengths in angstrom, densities per spin.
import numpy as np
from numpy.linalg import inv, eigh, eigvalsh
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq, minimize_scalar

# ---------- model parameters (Vogl sp3s* set for silicon) ----------
E_S, E_P, E_X = -4.2000, 1.7150, 6.6850
V_SS, V_XX, V_XY, V_SP, V_XP = -8.3000, 1.7150, 4.5750, 5.7292, 5.3749
SS = V_SS / 4
SP = V_SP * np.sqrt(3) / 4
XP = V_XP * np.sqrt(3) / 4
PP_PI = (V_XX - V_XY) / 4
PP_SIG = (V_XX + 2 * V_XY) / 4
# round model values for hydrogen
E_H, VS_H, VP_H = -3.0, -4.0, 4.5

A0 = sc.value('lattice parameter of silicon') * 1e10
BOND = A0 * np.sqrt(3) / 4
A_SURF = A0 / np.sqrt(2)
ONSITE = np.diag([E_S, E_P, E_P, E_P, E_X]).astype(complex)
B1 = 2 * np.pi / A_SURF * np.array([1, 1 / np.sqrt(3)])
B2 = 2 * np.pi / A_SURF * np.array([0, 2 / np.sqrt(3)])
ANGLES = np.radians([90, 210, 330])
BACK = [BOND * np.array([np.sqrt(8) / 3 * np.cos(t), np.sqrt(8) / 3 * np.sin(t),
                         -1 / 3]) for t in ANGLES]


def hop(vec):
    """Two-centre matrix, orbitals s,x,y,z,s*, inverse-square length law."""
    length = np.linalg.norm(vec)
    u = np.asarray(vec) / length
    m = np.zeros((5, 5), complex)
    m[0, 0] = SS
    m[0, 1:4], m[1:4, 0] = SP * u, -SP * u
    m[4, 1:4], m[1:4, 4] = XP * u, -XP * u
    m[1:4, 1:4] = np.outer(u, u) * (PP_SIG - PP_PI) + np.eye(3) * PP_PI
    return m * (BOND / length) ** 2


def bilayer(k, inward=0.0):
    ab = sum(np.exp(1j * (k @ r[:2])) * hop(r + np.array([0, 0, inward]))
             for r in BACK)
    return np.block([[ONSITE, ab], [ab.conj().T, ONSITE]])


T = np.zeros((10, 10), complex)
T[5:, :5] = hop([0, 0, -BOND])
TD = T.conj().T
EYE = np.eye(10)
v_top = np.zeros(10)
v_top[0], v_top[3] = VS_H, -VP_H
v_bot = np.zeros(10)
v_bot[5], v_bot[8] = VS_H, VP_H
V = np.linalg.norm(v_top)
d_orb = v_top / V


def surface_green(z, h00, steps=None):
    """Doubling recursion for an array of complex energies."""
    zi = np.atleast_1d(z).astype(complex)[:, None, None] * EYE
    es = e = h00
    a, b = T, TD
    n = 0
    while True:
        if steps is not None and n == steps:
            break
        if steps is None and max(abs(a).max(), abs(b).max()) < 1e-13:
            break
        assert n < 60, "recursion did not converge"
        g = inv(zi - e)
        ag, bg = a @ g, b @ g
        agb = ag @ b
        es = es + agb
        e = e + agb + bg @ a
        a, b = ag @ a, bg @ b
        n += 1
    return inv(zi - es), n


def slab(k, n, scale=None):
    """n bilayers; scale multiplies the hydrogen coupling on both faces."""
    h = np.kron(np.eye(n), bilayer(k)) + np.kron(np.eye(n, k=1), T)
    h = h + np.kron(np.eye(n, k=-1), TD)
    if scale is None:
        return h
    m = 10 * n
    full = np.zeros((m + 2, m + 2), complex)
    full[:m, :m] = h
    full[m, m] = full[m + 1, m + 1] = E_H
    full[:10, m] = full[m, :10] = scale * v_top
    full[m - 10:m, m + 1] = full[m + 1, m - 10:m] = scale * v_bot
    return full


def mesh(n):
    """Gamma-centred mesh reduced by the hexagonal symmetry in k."""
    seen, out = set(), []
    for i in range(n):
        for j in range(n):
            if (i, j) in seen:
                continue
            orbit = set()
            for p in ((i, j), (j, i)):
                for _ in range(6):
                    orbit.add((p[0] % n, p[1] % n))
                    p = (-p[1], p[0] + p[1])
            seen |= orbit
            out.append((i / n * B1 + j / n * B2, len(orbit) / n ** 2))
    return out


# ---------- bulk: cubic frame against the surface frame ----------
CUBIC = BOND / np.sqrt(3) * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1],
                                      [-1, -1, 1]])


def cubic_bands(q):
    ab = sum(np.exp(1j * (q @ r)) * hop(r) for r in CUBIC)
    return eigvalsh(np.block([[ONSITE, ab], [ab.conj().T, ONSITE]]))


def layer_bands(k, theta):
    ph = np.exp(1j * np.atleast_1d(theta))[:, None, None]
    return eigvalsh(bilayer(k) + T * ph + TD * ph.conj())


e3 = np.array([1, 1, 1]) / np.sqrt(3)
e2 = np.array([2, -1, -1]) / np.sqrt(6)
rot = np.array([np.cross(e2, e3), e2, e3])
q_test = np.array([0.37, -0.21, 0.55])
q_rot = rot @ q_test
assert np.allclose(cubic_bands(q_test),
                   layer_bands(q_rot[:2], -q_rot[2] * BOND * 4 / 3)[0], atol=1e-9)
gamma = sorted([E_S + V_SS, E_S - V_SS] + 3 * [E_P - V_XX] + 3 * [E_P + V_XX]
               + 2 * [E_X])
assert np.allclose(cubic_bands(np.zeros(3)), gamma, atol=1e-9)
EV = cubic_bands(np.zeros(3))[3]
opt = minimize_scalar(lambda x: cubic_bands(np.array([x, 0, 0]) * 2 * np.pi / A0)[4],
                      bounds=(0.5, 1.0), method='bounded', options={'xatol': 1e-7})
EC, x_min = opt.fun, opt.x
LO, HI, MID = EV + 0.02, EC - 0.02, (EV + EC) / 2
THETA = np.linspace(0, 2 * np.pi, 128, endpoint=False)


def projected_gap(k):
    bands = layer_bands(k, THETA)
    return bands[:, 3].max(), bands[:, 4].min()


MESH = mesh(24)
edges = np.array([projected_gap(k) for k, _ in MESH])
assert edges[:, 0].max() < EV + 1e-8 and edges[:, 1].min() > EC - 1e-6

# ---------- the recursion against independent routes ----------
K_GEN = 0.31 * B1 + 0.17 * B2
K_M, K_K = B1 / 2, (B1 + B2) / 3
z0 = -3.0 + 0.01j
g4 = surface_green(z0, bilayer(K_GEN), steps=4)[0][0]
direct = inv(z0 * np.eye(160) - slab(K_GEN, 16))[:10, :10]
err_double = abs(g4 - direct).max()
assert err_double < 1e-8
g_fast, n_fast = surface_green(z0, bilayer(K_GEN))
h_gen, g_slow, n_slow = bilayer(K_GEN), np.zeros((10, 10), complex), 0
while n_slow < 40000:
    new = inv(z0 * EYE - h_gen - T @ g_slow @ TD)
    change = abs(new - g_slow).max()
    g_slow, n_slow = new, n_slow + 1
    if change < 1e-11:
        break
assert abs(g_slow - g_fast[0]).max() < 1e-7
# symmetry used by the reduced mesh
k_rot = -0.17 * B1 + 0.48 * B2
k_mir = 0.17 * B1 + 0.31 * B2
for k_eq in (k_rot, k_mir):
    other = surface_green(z0, bilayer(k_eq))[0][0]
    assert abs(np.trace(other) - np.trace(g_fast[0])) < 1e-8


def traces(z, k):
    """Tr G clean, Tr G with hydrogen (hydrogen included), hydrogen G."""
    g = surface_green(z, bilayer(k))[0]
    gv, vg = g @ v_top, v_top @ g
    gh = 1 / (np.atleast_1d(z) - E_H - gv @ v_top)
    clean = np.trace(g, axis1=1, axis2=2)
    return clean, clean + gh * (1 + np.sum(vg * gv, axis=1)), gh


z_line = np.linspace(-13, 8, 40) + 0.5j
tr_clean, tr_hyd, tr_h = traces(z_line, K_GEN)
N_BIG = 60
w, c = eigh(slab(K_GEN, N_BIG))
ref = (np.sum(abs(c[:10]) ** 2, axis=0) / (z_line[:, None] - w)).sum(axis=1)
err_slab = abs(ref - tr_clean).max()
w, c = eigh(slab(K_GEN, N_BIG, 1.0))
wt_h = abs(c[10 * N_BIG]) ** 2
wt = np.sum(abs(c[:10]) ** 2, axis=0) + wt_h
err_slab_h = abs((wt / (z_line[:, None] - w)).sum(axis=1) - tr_hyd).max()
assert err_slab < 1e-4 and err_slab_h < 1e-4

# occupation of the hydrogen orbital from the imaginary direction
t, wq = np.polynomial.legendre.leggauss(48)
t, wq = (t + 1) / 2, wq / 2
y, dy = 3 * t / (1 - t), 3 * wq / (1 - t) ** 2


def h_occupation(k):
    return 0.5 + np.sum(dy * traces(MID + 1j * y, k)[2].real) / np.pi


assert abs(h_occupation(K_GEN) - wt_h[w < MID].sum()) < 1e-5
n_h = sum(wk * h_occupation(k) for k, wk in mesh(12))


# ---------- dangling-bond band ----------
def g_d(energy, k, inward=0.0):
    z = np.atleast_1d(energy) + 1e-9j
    g = surface_green(z, bilayer(k))[0]
    if inward:
        g = inv(z[:, None, None] * EYE - bilayer(k, inward) - T @ g @ TD)
    return ((g @ d_orb) @ d_orb).real


def poles(k, inward=0.0):
    """Energies and d-orbital weights of the surface states in the gap at k."""
    top, bottom = projected_gap(k)
    grid = np.linspace(top + 0.005, bottom - 0.005, 81)
    g = g_d(grid, k, inward)
    out = []
    for i in np.where((g[:-1] < 0) & (g[1:] > 0))[0]:
        e = brentq(lambda x: 1 / g_d(x, k, inward)[0], grid[i], grid[i + 1],
                   xtol=1e-9)
        s = 1e-4
        slope = (1 / g_d(e + s, k, inward)[0] - 1 / g_d(e - s, k, inward)[0]) / (2 * s)
        out.append((e, 1 / slope))
    return out


def main_pole(k, inward=0.0):
    found = poles(k, inward)
    return max(found, key=lambda p: p[1]) if found else (np.nan, np.nan)


def state_count(k, found, scale):
    """Gap states with hydrogen predicted from p and the signs of f."""
    p = sum(LO < e < HI for e, _ in found)
    f = np.array([LO, HI]) - E_H - (scale * V) ** 2 * g_d([LO, HI], k)
    return p - 1 + int(f[0] < 0) + int(f[1] > 0)


N_SLAB = 40
slab_err = 0.0
for k in (K_M, K_K):
    levels = eigvalsh(slab(k, N_SLAB))
    e_d = main_pole(k)[0]
    pair = levels[4 * N_SLAB - 1:4 * N_SLAB + 1]   # half-filled pair
    slab_err = max(slab_err, abs(pair - e_d).max())
    assert abs(pair - e_d).max() < 1e-5
counts_seen = []
for k in (K_M, K_K, K_GEN):
    found = poles(k)
    for scale in (0.2, 0.4, 1.0):
        levels = eigvalsh(slab(k, N_SLAB, scale))
        in_gap = int(np.sum((levels > LO) & (levels < HI)))
        predicted = state_count(k, found, scale)
        assert in_gap == 2 * predicted             # two faces
        counts_seen.append(predicted)
    assert levels[4 * N_SLAB] < LO and levels[4 * N_SLAB + 1] > HI
assert max(counts_seen) > 0                        # the count was really tried

found_all = [poles(k) for k, _ in MESH]
weights = np.array([wk for _, wk in MESH])
band = np.array([max(f, key=lambda p: p[1]) if f else (np.nan, np.nan)
                 for f in found_all])
has = ~np.isnan(band[:, 0])
in_window = np.array([any(LO < e < HI for e, _ in f) for f in found_all])
assert in_window.any()
left = [state_count(k, f, 1.0) for (k, _), f in zip(MESH, found_all)]
assert max(left) == 0 and min(left) == 0

g_hi = np.array([g_d(HI, k)[0] for k, _ in MESH])
good = g_hi > 0


def threshold(level):
    return np.sqrt(((HI - level) / g_hi[good]).max())


v_min = threshold(E_H)
k_star = MESH[int(np.where(good)[0][np.argmin(g_hi[good])])][0]
for factor, expect in ((0.95, True), (1.05, False)):
    levels = eigvalsh(slab(k_star, N_BIG, factor * v_min / V))
    assert bool(np.any((levels > LO) & (levels < HI))) == expect
assert V > v_min


# ---------- density of states in the gap ----------
def gap_dos(points, eta):
    energy = np.linspace(EV + 0.1, EC - 0.1, 101)
    clean, hyd = np.zeros(101), np.zeros(101)
    for k, wk in points:
        a, b, _ = traces(energy + 1j * eta, k)
        clean -= wk * a.imag / np.pi
        hyd -= wk * b.imag / np.pi
    return energy, clean, hyd, trapezoid(clean, energy), trapezoid(hyd, energy)


en, dc, dh, wc2, wh2 = gap_dos(MESH, 0.02)
_, _, _, wc1, wh1 = gap_dos(MESH, 0.01)
_, _, _, wc_coarse, wh_coarse = gap_dos(mesh(12), 0.02)
assert 1.7 < wh2 / wh1 < 2.2          # pure broadening tail: linear in eta
assert 0.8 < wc2 / wc1 < 1.25         # real states: nearly independent of eta
assert wc1 > 10 * wh1
assert abs(wc_coarse - wc2) < 0.1

e_val = np.linspace(-13, -0.2, 129)
h_dos = sum(-wk * traces(e_val + 0.1j, k)[2].imag / np.pi for k, wk in mesh(12))
i_pk = int(np.argmax(h_dos))

# ---------- sizes of neglected effects ----------
shift_m = main_pole(K_M, 0.1)[0] - main_pole(K_M)[0]
shift_k = main_pole(K_K, 0.1)[0] - main_pole(K_K)[0]
eps_eff = (12 + 1) / 2                # rough silicon permittivity 12, vacuum 1
u_coul = sc.e / (4 * np.pi * sc.epsilon_0 * eps_eff * A_SURF / 2 * 1e-10)
density = 1 / (np.sqrt(3) / 2 * (A_SURF * 1e-8) ** 2)
width = np.nanmax(band[:, 0]) - np.nanmin(band[:, 0])

print(f"lattice constant                     {A0:.4f} angstrom")
print(f"surface cell edge, bond length       {A_SURF:.4f}, {BOND:.4f} angstrom")
print(f"bond integrals ss, sp, s*p           {SS:.4f}, {SP:.4f}, {XP:.4f} eV")
print(f"bond integrals pp sigma, pp pi       {PP_SIG:.4f}, {PP_PI:.4f} eV")
print(f"hydrogen E_H, V_s, V_p               {E_H}, {VS_H}, {VP_H} eV")
print(f"total hydrogen coupling V            {V:.4f} eV")
print(f"weights of s and p_z in orbital d    {d_orb[0]**2:.3f}, {d_orb[3]**2:.3f}")
print(f"valence top, conduction bottom       {EV:.4f}, {EC:.4f} eV")
print(f"conduction minimum at fraction of X  {x_min:.3f}")
print(f"window lo, hi for counting           {LO:.4f}, {HI:.4f} eV")
print(f"4 doublings vs 16 bilayers, error    {err_double:.1e} 1/eV")
print(f"doubling steps at eta 0.01 eV        {n_fast}")
print(f"equivalent number of bilayers        {2**n_fast}")
print(f"one-layer recursion steps            {n_slow}")
print(f"slab vs recursion, clean, hydrogen   {err_slab:.1e}, {err_slab_h:.1e} 1/eV")
print(f"dangling level at Gamma              {band[0, 0]:.4f} eV")
print(f"dangling level at M                  {main_pole(K_M)[0]:.4f} eV")
print(f"dangling level at K                  {main_pole(K_K)[0]:.4f} eV")
print(f"projected gap at M                   {projected_gap(K_M)[0]:.3f} to "
      f"{projected_gap(K_M)[1]:.3f} eV")
print(f"projected gap at K                   {projected_gap(K_K)[0]:.3f} to "
      f"{projected_gap(K_K)[1]:.3f} eV")
print(f"dangling band lowest, highest        {np.nanmin(band[:, 0]):.4f}, "
      f"{np.nanmax(band[:, 0]):.4f} eV")
print(f"dangling band width                  {width:.4f} eV")
print(f"zone fraction with a surface state   {weights[has].sum():.3f}")
print(f"zone fraction with state in window   {weights[in_window].sum():.3f}")
print(f"most surface states found at one k   {max(len(f) for f in found_all)}")
print(f"mean weight on orbital d             "
      f"{np.sum(weights[has]*band[has, 1])/weights[has].sum():.3f}")
print(f"slab pair vs pole, largest error     {slab_err:.1e} eV")
print(f"counts at M (V x 0.2, 0.4, 1)        {counts_seen[0:3]}")
print(f"counts at K (V x 0.2, 0.4, 1)        {counts_seen[3:6]}")
print(f"most gap states left with hydrogen   {max(left)} on {len(MESH)} k points")
print(f"threshold coupling, E_H = -3 eV      {v_min:.3f} eV")
print(f"threshold coupling, E_H = -5, -1 eV  {threshold(-5):.3f}, "
      f"{threshold(-1):.3f} eV")
print(f"DOS integration range                {en[0]:.3f} to {en[-1]:.3f} eV")
print(f"clean gap weight, eta 0.02, 0.01 eV  {wc2:.4f}, {wc1:.4f} states")
print(f"H gap weight, eta 0.02, 0.01 eV      {wh2:.5f}, {wh1:.5f} states")
print(f"mesh 12 to 24 shift, clean, H        {wc2-wc_coarse:.4f}, "
      f"{wh2-wh_coarse:.6f} states")
print(f"clean DOS peak, eta 0.02 eV          {dc.max():.3f} 1/eV at "
      f"{en[np.argmax(dc)]:.3f} eV")
print(f"mid-gap DOS, clean, H, eta 0.02 eV   {dc[50]:.4f}, {dh[50]:.5f} 1/eV")
print(f"hydrogen DOS peak below gap          {e_val[i_pk]:.1f} eV")
print(f"hydrogen orbital filling per spin    {n_h:.4f}")
print(f"level shift, top atom 0.1 A inward   M {shift_m:.3f}, K {shift_k:.3f} eV")
print(f"rough on-site Coulomb energy         {u_coul:.2f} eV")
print(f"thermal energy at 300 K              {sc.k*300/sc.e:.4f} eV")
print(f"surface bond density                 {density:.3e} 1/cm2")
print(f"bare bonds if 0.1 % H is missing     {density*1e-3:.2e} 1/cm2")
print("success")
```

Printed output:

```
lattice constant                     5.4310 angstrom
surface cell edge, bond length       3.8403, 2.3517 angstrom
bond integrals ss, sp, s*p           -2.0750, 2.4808, 2.3274 eV
bond integrals pp sigma, pp pi       2.7163, -0.7150 eV
hydrogen E_H, V_s, V_p               -3.0, -4.0, 4.5 eV
total hydrogen coupling V            6.0208 eV
weights of s and p_z in orbital d    0.441, 0.559
valence top, conduction bottom       0.0000, 1.1713 eV
conduction minimum at fraction of X  0.731
window lo, hi for counting           0.0200, 1.1513 eV
4 doublings vs 16 bilayers, error    5.2e-16 1/eV
doubling steps at eta 0.01 eV        7
equivalent number of bilayers        128
one-layer recursion steps            51
slab vs recursion, clean, hydrogen   1.2e-14, 2.2e-14 1/eV
dangling level at Gamma              1.1292 eV
dangling level at M                  0.3874 eV
dangling level at K                  0.2682 eV
projected gap at M                   -1.430 to 1.343 eV
projected gap at K                   -2.145 to 1.570 eV
dangling band lowest, highest        0.2682, 1.1292 eV
dangling band width                  0.8610 eV
zone fraction with a surface state   1.000
zone fraction with state in window   1.000
most surface states found at one k   1
mean weight on orbital d             0.602
slab pair vs pole, largest error     1.2e-09 eV
counts at M (V x 0.2, 0.4, 1)        [np.int64(1), np.int64(0), np.int64(0)]
counts at K (V x 0.2, 0.4, 1)        [np.int64(1), np.int64(0), np.int64(0)]
most gap states left with hydrogen   0 on 61 k points
threshold coupling, E_H = -3 eV      2.524 eV
threshold coupling, E_H = -5, -1 eV  3.072, 1.817 eV
DOS integration range                0.100 to 1.071 eV
clean gap weight, eta 0.02, 0.01 eV  0.8941, 0.9058 states
H gap weight, eta 0.02, 0.01 eV      0.00909, 0.00455 states
mesh 12 to 24 shift, clean, H        -0.0010, -0.000003 states
clean DOS peak, eta 0.02 eV          4.002 1/eV at 0.372 eV
mid-gap DOS, clean, H, eta 0.02 eV   0.6754, 0.00823 1/eV
hydrogen DOS peak below gap          -5.2 eV
hydrogen orbital filling per spin    0.6457
level shift, top atom 0.1 A inward   M 0.157, K 0.139 eV
rough on-site Coulomb energy         1.15 eV
thermal energy at 300 K              0.0259 eV
surface bond density                 7.830e+14 1/cm2
bare bonds if 0.1 % H is missing     7.83e+11 1/cm2
success
```
